# Ground-state confinement in circular, square and triangular nanowires of equal area: test program

```python
"""Ground-state confinement energy of hard-wall wires of equal area A and mass m.
Result under test (atomic units): E = C/(2 m A), with
  C = pi*j^2 (circle, j = first zero of J0), 2*pi^2 (square),
  C = 4*pi^2/sqrt(3) (equilateral triangle), so the circle is lowest of the three.
rho is the distance from the centre to every wall; lambda is an eigenvalue of
minus the Laplacian with zero wavefunction on the wall.
The example uses rough In2O3 values and also sizes the neglected effects."""
import numpy as np
import sympy as sp
import mpmath as mp
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh
from scipy.special import jn_zeros, jv, kv, k0e, i0e

SIDES = {"circle": 0, "square": 4, "triangle": 3}
j01 = jn_zeros(0, 1)[0]
C = {"circle": np.pi * j01**2, "square": 2 * np.pi**2,
     "triangle": 4 * np.pi**2 / np.sqrt(3)}


def geometry(name, area):
    """Distance rho from centre to wall, and outward normals of a polygon."""
    n = SIDES[name]
    if n == 0:
        return np.sqrt(area / np.pi), None
    rho = np.sqrt(area / (n * np.tan(np.pi / n)))
    angle = -np.pi / 2 + 2 * np.pi * np.arange(n) / n
    return rho, np.column_stack((np.cos(angle), np.sin(angle)))


def quadrature(name, area):
    """Points and weights over the cross-section, built from rays to the wall."""
    rho, normals = geometry(name, area)
    g, wg = leg.leggauss(28)
    if normals is None:
        t = 2 * np.pi * np.arange(80) / 80
        wall = rho * np.column_stack((np.cos(t), np.sin(t)))
        dl = np.full(80, 2 * np.pi * rho / 80)
    else:
        half = rho * np.tan(np.pi / len(normals))
        wall = np.vstack([rho * v + half * g[:, None] * np.array([-v[1], v[0]])
                          for v in normals])
        dl = np.tile(half * wg, len(normals))
    s, ws = (g + 1) / 2, wg / 2
    x = np.outer(s, wall[:, 0]).ravel()
    y = np.outer(s, wall[:, 1]).ravel()
    return x, y, np.outer(ws * s, rho * dl).ravel()


def ritz(name, area, degree):
    """Eigenvalues from minimizing the gradient integral over polynomials."""
    rho, normals = geometry(name, area)
    x, y, weight = quadrature(name, area)
    if normals is None:
        size = rho
        w = 1 - (x**2 + y**2) / rho**2
        wx, wy = -2 * x / rho**2, -2 * y / rho**2
    else:
        size = rho / np.cos(np.pi / len(normals))
        factors = [1 - (v[0] * x + v[1] * y) / rho for v in normals]
        w = np.prod(factors, axis=0)
        wx, wy = np.zeros_like(x), np.zeros_like(x)
        for i, v in enumerate(normals):
            rest = np.prod([f for k, f in enumerate(factors) if k != i], axis=0)
            wx -= v[0] / rho * rest
            wy -= v[1] / rho * rest
    unit = np.eye(degree + 1)
    px = [leg.legval(x / size, c) for c in unit]
    py = [leg.legval(y / size, c) for c in unit]
    dx = [leg.legval(x / size, leg.legder(c)) / size for c in unit]
    dy = [leg.legval(y / size, leg.legder(c)) / size for c in unit]
    pairs = [(a, b) for a in range(degree + 1) for b in range(degree + 1 - a)]
    f = np.array([w * px[a] * py[b] for a, b in pairs])
    fx = np.array([wx * px[a] * py[b] + w * dx[a] * py[b] for a, b in pairs])
    fy = np.array([wy * px[a] * py[b] + w * px[a] * dy[b] for a, b in pairs])
    stiffness = (fx * weight) @ fx.T + (fy * weight) @ fy.T
    overlap = (f * weight) @ f.T
    return eigh(stiffness, overlap, eigvals_only=True)


# Eigenvalues from the variational definition, at two different areas.
ritz_constant = {}
for name in SIDES:
    for area in (1.0, 2.7):
        value = ritz(name, area, 9)[0]
        assert abs(value * area / C[name] - 1) < 1e-6, (name, value * area)
    ritz_constant[name] = value * area
assert ritz_constant["circle"] < ritz_constant["square"] < ritz_constant["triangle"]

# One-parabola trial function: upper bound for the circle, below the square.
trial_constant = ritz("circle", 1.0, 0)[0]
assert abs(trial_constant - 6 * np.pi) < 1e-9
assert C["circle"] < trial_constant < ritz_constant["square"]

# First zero of the power series that solves the radial equation.
series = lambda z: mp.nsum(lambda k: (-z * z / 4)**k / mp.factorial(k)**2,
                           [0, 40], method="direct")
series_zero = float(mp.findroot(series, (2.0, 3.0), solver="anderson"))
assert abs(series_zero - j01) < 1e-10
assert all(series(mp.mpf(z)) > 0 for z in np.linspace(0, 2.4, 25))

# Triangle: sum form equals positive product form; positivity identity.
rho_t, normals_t = geometry("triangle", 1.0)
height = 3 * rho_t
x, y, weight = quadrature("triangle", 1.0)
dist = [rho_t - v[0] * x - v[1] * y for v in normals_t]
phi = sum(np.sin(2 * np.pi * d / height) for d in dist)
product = 4 * np.prod([np.sin(np.pi * d / height) for d in dist], axis=0)
assert np.max(np.abs(phi - product)) < 1e-12 and phi.min() > 0
gx, gy = [sum(-v[i] * 2 * np.pi / height * np.cos(2 * np.pi * d / height)
              for v, d in zip(normals_t, dist)) for i in (0, 1)]
f, fx, fy = 1 + 0.7 * x - y**2 + x * y, 0.7 + y, -2 * y + x
left = np.sum(weight * ((gx * f + phi * fx)**2 + (gy * f + phi * fy)**2))
right = np.sum(weight * (C["triangle"] * (phi * f)**2 + phi**2 * (fx**2 + fy**2)))
assert abs(left / right - 1) < 1e-10

# The product form satisfies the wave equation (symbolic derivatives).
X, Y = sp.symbols("X Y", real=True)
d_bottom = sp.Rational(1, 3) + Y
d_right = sp.Rational(1, 3) - sp.sqrt(3) * X / 2 - Y / 2
d_left = sp.Rational(1, 3) + sp.sqrt(3) * X / 2 - Y / 2
wave = sp.sin(sp.pi * d_bottom) * sp.sin(sp.pi * d_right) * sp.sin(sp.pi * d_left)
residual = sp.diff(wave, X, 2) + sp.diff(wave, Y, 2) + 4 * sp.pi**2 * wave
for point in ((0.05, 0.1), (-0.12, 0.03), (0.2, -0.15)):
    assert abs(float(residual.subs({X: point[0], Y: point[1]}).evalf())) < 1e-10

# Worked example: rough In2O3 values, lengths in nm and energies in eV.
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
mass, area = 0.2, 25.0
barrier, alpha = 2.5, 0.5
permittivity, oxide = 9.0, 5.0
density_cm, temperature = 1e6, 300.0
density = density_cm * 1e-7
kinetic = hartree * bohr**2 / (2 * mass)
si_value = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18
assert abs(kinetic / si_value - 1) < 1e-7
energy = {name: kinetic * C[name] / area for name in SIDES}
rho = {name: geometry(name, area)[0] for name in SIDES}
sizes = {"circle": 2 * rho["circle"], "square": 2 * rho["square"],
         "triangle": 2 * np.sqrt(3) * rho["triangle"]}
assert abs(np.sqrt(3) / 4 * sizes["triangle"]**2 - area) < 1e-10


def finite_barrier(name):
    """Three lowest levels on a grid, same mass inside and outside the wire."""
    step, half = 0.1, 5.5
    grid = np.arange(-54, 55) * step
    assert grid[-1] + step <= half + 1e-9
    n = len(grid)
    radius, normals = geometry(name, area)
    inside = np.zeros((n, n))
    offsets = (np.arange(10) + 0.5) / 10 * step - step / 2
    for ox in offsets:
        for oy in offsets:
            gx_, gy_ = np.meshgrid(grid + ox, grid + oy, indexing="ij")
            if normals is None:
                inside += gx_**2 + gy_**2 < radius**2
            else:
                inside += np.all([v[0] * gx_ + v[1] * gy_ < radius
                                  for v in normals], axis=0)
    inside /= len(offsets)**2
    second = diags([-np.ones(n - 1), 2 * np.ones(n), -np.ones(n - 1)],
                   [-1, 0, 1]) * (kinetic / step**2)
    ham = kron(second, identity(n)) + kron(identity(n), second)
    ham = (ham + diags(barrier * (1 - inside).ravel())).tocsc()
    start = np.random.default_rng(1).normal(size=n * n)
    return np.sort(eigsh(ham, k=3, sigma=0, v0=start, return_eigenvectors=False))


def circle_matching(mass_ratio):
    """Circular finite barrier by matching wavefunction and slope over mass."""
    r = rho["circle"]

    def mismatch(u):
        e = kinetic * (u / r)**2
        v = r * np.sqrt(mass_ratio * (barrier - e) / kinetic)
        return u * jv(1, u) * kv(0, v) - v * kv(1, v) * jv(0, u) / mass_ratio
    return kinetic * (brentq(mismatch, 0.5, j01) / r)**2


leaky = {name: finite_barrier(name) for name in SIDES}
delta = np.sqrt(kinetic / barrier)
moved = {name: energy[name] / (1 + delta / rho[name])**2 for name in SIDES}
circle_exact = circle_matching(1.0)
# Grid error: the barrier edge is smeared over one cell of 0.1 nm, which
# shifts the lowest levels by up to about 0.001 eV (most for the triangle).
assert abs(leaky["circle"][0] / circle_exact - 1) < 0.01
for name in SIDES:
    # The moved-wall law drops higher powers of delta/rho and corner effects.
    assert abs(moved[name] / leaky[name][0] - 1) < 0.03, name
assert leaky["circle"][0] < leaky["square"][0] < leaky["triangle"][0]
heavy_circle = circle_matching(2.0)
delta_heavy = np.sqrt(2.0) * delta
heavy_moved = energy["circle"] / (1 + delta_heavy / rho["circle"])**2
assert abs(heavy_moved / heavy_circle - 1) < 0.03

# Non-parabolic band: root of E(1+alpha E) against its closed form.
bent = {}
for name in SIDES:
    bent[name] = brentq(lambda e: e * (1 + alpha * e) - energy[name], 0, 1)
    closed = (np.sqrt(1 + 4 * alpha * energy[name]) - 1) / (2 * alpha)
    assert abs(bent[name] - closed) < 1e-10
assert bent["circle"] < bent["square"] < bent["triangle"]

# Temperature and filling.
kT = const.k * temperature / const.e
upper = {name: np.sum(np.exp(-(leaky[name][1:] - leaky[name][0]) / kT))
         for name in SIDES}
fermi = kinetic * (np.pi * density / 2)**2
length, electrons = 20020.0, round(density * 20020.0)
k_states = np.sort(np.abs(2 * np.pi * np.arange(-2000, 2001) / length))
counted = kinetic * k_states[electrons // 2 - 1]**2
assert abs(counted / fermi - 1) < 0.005

# Electrostatics: uniform charge inside the wire (the hard-wall ground-state
# density gives twice the drop) and image charge on the gate.
coulomb = hartree * bohr
drop = coulomb * density / permittivity
enclosed = lambda r: quad(lambda q: 2 * np.pi * q * density / area, 0, r)[0]
drop_direct = quad(lambda r: 2 * coulomb * enclosed(r) / (permittivity * r),
                   0, rho["circle"])[0]
assert abs(drop_direct / drop - 1) < 1e-8
gate_radius = rho["circle"] + oxide
image_bound = coulomb / (2 * permittivity * gate_radius)
cylinder_factor = 2 / np.pi * quad(lambda k: k0e(k) / i0e(k) * np.exp(-2 * k),
                                   0, 30, limit=200)[0]
assert 0 < cylinder_factor < 1

print(f"mass (rough, In2O3) = {mass:.2f} electron masses")
print(f"area = {area:.1f} nm^2")
print(f"first zero of J0 = {j01:.6f}")
print(f"trial-function bound on lambda*A, circle = {trial_constant:.4f}")
print(f"hbar^2/(2m) = {kinetic:.5f} eV nm^2")
labels = {"circle": "diameter", "square": "side", "triangle": "side"}
for name in SIDES:
    print(f"{name}: lambda*A formula = {C[name]:.5f}, Ritz = {ritz_constant[name]:.5f}")
    print(f"{name}: {labels[name]} = {sizes[name]:.3f} nm = {10*sizes[name]:.2f} angstrom")
    print(f"{name}: centre-to-wall distance = {rho[name]:.3f} nm")
    print(f"{name}: hard-wall energy = {energy[name]:.4f} eV")
    print(f"{name}: energy / circle energy = {C[name]/C['circle']:.4f}")
for name in ("square", "triangle"):
    print(f"{name} minus circle, hard wall = {energy[name]-energy['circle']:.4f} eV")
    print(f"{name}: extra area to match circle = {100*(C[name]/C['circle']-1):.2f} %")
print(f"barrier height (rough) = {barrier:.1f} eV")
print(f"wall displacement delta = {delta:.3f} nm")
for name in SIDES:
    print(f"{name}: finite-barrier energy = {leaky[name][0]:.4f} eV")
    print(f"{name}: moved-wall estimate = {moved[name]:.4f} eV")
    print(f"{name}: leakage shift = {leaky[name][0]-energy[name]:.4f} eV")
for name in ("square", "triangle"):
    gap = leaky[name][0] - leaky["circle"][0]
    print(f"{name} minus circle, finite barrier = {gap:.4f} eV")
print(f"circle, matching conditions = {circle_exact:.4f} eV")
print(f"circle, barrier mass doubled = {heavy_circle:.4f} eV")
print(f"non-parabolicity alpha (rough) = {alpha:.1f} 1/eV")
for name in SIDES:
    print(f"{name}: non-parabolic hard-wall energy = {bent[name]:.4f} eV")
print(f"kT at {temperature:.0f} K = {kT:.4f} eV")
for name in SIDES:
    print(f"{name}: next two levels / lowest, population (parabolic band, low density) = {upper[name]:.1e}")
print(f"electron line density = {density_cm:.1e} 1/cm")
print(f"Fermi energy above subband edge at 0 K = {fermi:.4f} eV")
print(f"relative permittivity (rough) = {permittivity:.1f}; oxide = {oxide:.1f} nm")
print(f"axis-to-wall drop from uniformly spread wire charge = {drop:.4f} eV")
print(f"upper bound on gate image energy = {image_bound:.4f} eV")
print("no test failed")
```

Running it gives:

```
mass (rough, In2O3) = 0.20 electron masses
area = 25.0 nm^2
first zero of J0 = 2.404826
trial-function bound on lambda*A, circle = 18.8496
hbar^2/(2m) = 0.19050 eV nm^2
circle: lambda*A formula = 18.16841, Ritz = 18.16841
circle: diameter = 5.642 nm = 56.42 angstrom
circle: centre-to-wall distance = 2.821 nm
circle: hard-wall energy = 0.1384 eV
circle: energy / circle energy = 1.0000
square: lambda*A formula = 19.73921, Ritz = 19.73921
square: side = 5.000 nm = 50.00 angstrom
square: centre-to-wall distance = 2.500 nm
square: hard-wall energy = 0.1504 eV
square: energy / circle energy = 1.0865
triangle: lambda*A formula = 22.79288, Ritz = 22.79288
triangle: side = 7.598 nm = 75.98 angstrom
triangle: centre-to-wall distance = 2.193 nm
triangle: hard-wall energy = 0.1737 eV
triangle: energy / circle energy = 1.2545
square minus circle, hard wall = 0.0120 eV
square: extra area to match circle = 8.65 %
triangle minus circle, hard wall = 0.0352 eV
triangle: extra area to match circle = 25.45 %
barrier height (rough) = 2.5 eV
wall displacement delta = 0.276 nm
circle: finite-barrier energy = 0.1148 eV
circle: moved-wall estimate = 0.1149 eV
circle: leakage shift = -0.0236 eV
square: finite-barrier energy = 0.1222 eV
square: moved-wall estimate = 0.1220 eV
square: leakage shift = -0.0282 eV
triangle: finite-barrier energy = 0.1372 eV
triangle: moved-wall estimate = 0.1370 eV
triangle: leakage shift = -0.0365 eV
square minus circle, finite barrier = 0.0074 eV
triangle minus circle, finite barrier = 0.0223 eV
circle, matching conditions = 0.1147 eV
circle, barrier mass doubled = 0.1061 eV
non-parabolicity alpha (rough) = 0.5 1/eV
circle: non-parabolic hard-wall energy = 0.1300 eV
square: non-parabolic hard-wall energy = 0.1405 eV
triangle: non-parabolic hard-wall energy = 0.1608 eV
kT at 300 K = 0.0259 eV
circle: next two levels / lowest, population (parabolic band, low density) = 2.2e-03
square: next two levels / lowest, population (parabolic band, low density) = 1.7e-03
triangle: next two levels / lowest, population (parabolic band, low density) = 1.8e-03
electron line density = 1.0e+06 1/cm
Fermi energy above subband edge at 0 K = 0.0047 eV
relative permittivity (rough) = 9.0; oxide = 5.0 nm
axis-to-wall drop from uniformly spread wire charge = 0.0160 eV
upper bound on gate image energy = 0.0102 eV
no test failed
```
